# Coset counting of monolayer orientations on flat and stepped oxide surfaces: a numerical check

```python
"""Equivalent orientations of a monolayer on a crystal surface.
Result under test: N = |G| / |G & L(theta)|, and its splitting by steps into
double cosets S\\G/K, K = G & L(theta).
G: surface point group, either T (one terrace) or P (all terrace kinds).
L: layer operations that keep the surface normal, turned by theta.
S: operations of G that keep the descent direction d of the steps. The step train
is assumed to keep them too, which on a real crystal depends on riser height and
terrace width.
A planar operation (s, a) sends the polar angle phi to a + s*phi (degrees).
Layer operations have a third entry, -1 if they reverse the normal.
Crystal lengths are in the cubic lattice parameter a. Model lengths are in the
width of the Gaussian pair energy, model energies in its strength.
"""
import itertools
import math
import numpy as np

# ---------- space group of the garnet; translations in quarters of a ----------
def compose_space(p, q):
    m = np.array(p[0]).reshape(3, 3)
    k = np.array(q[0]).reshape(3, 3)
    t = (m @ np.array(q[1]) + np.array(p[1])) % 4
    return tuple(int(v) for v in (m @ k).ravel()), tuple(int(v) for v in t)


def closure(generators, product):
    group, frontier = set(generators), list(generators)
    while frontier:
        new = []
        for x in frontier:
            for g in generators:
                y = product(g, x)
                if y not in group:
                    group.add(y)
                    new.append(y)
        frontier = new
    return group


space_generators = [
    ((-1, 0, 0, 0, -1, 0, 0, 0, 1), (2, 0, 2)),
    ((-1, 0, 0, 0, 1, 0, 0, 0, -1), (0, 2, 2)),
    ((0, 0, 1, 1, 0, 0, 0, 1, 0), (0, 0, 0)),
    ((0, 1, 0, 1, 0, 0, 0, 0, -1), (3, 1, 1)),
    ((-1, 0, 0, 0, -1, 0, 0, 0, -1), (0, 0, 0)),
    ((1, 0, 0, 0, 1, 0, 0, 0, 1), (2, 2, 2))]
space_group = closure(space_generators, compose_space)
assert len(space_group) == 96


def wrap(r):
    return tuple(float(v) for v in np.round(np.round(r, 6) % 1.0, 6) % 1.0)


sites = [("Y", 39, (0.125, 0, 0.25)), ("Fe octahedral", 26, (0, 0, 0)),
         ("Fe tetrahedral", 26, (0.375, 0, 0.25)), ("O", 8, (-0.03, 0.05, 0.15))]
atoms, weights, site_counts = [], [], []
for name, charge, r0 in sites:
    images = {wrap(np.array(m).reshape(3, 3) @ np.array(r0) + np.array(t) / 4)
              for m, t in space_group}
    site_counts.append(len(images))
    atoms += sorted(images)
    weights += [charge] * len(images)
crystal_sites = set(atoms)
atoms, weights = np.array(atoms), np.array(weights, float)
assert site_counts == [24, 16, 24, 96]      # eight units of Y3 Fe5 O12

# ---------- terrace group from height shifts, tested on atoms ----------
CUT = 0.0137
probes = np.array([(4, 2, 0), (3, 1, 0), (5, 2, 1)], float)


def intensities(n, lift, cut, ks):
    """Diffraction of the top lattice period, weighted by depth below the cut."""
    q = (cut - atoms @ n) / 0.5
    steps = np.floor(q)
    r = atoms + steps[:, None] * lift
    w = weights * np.exp(-(q - steps) * 0.5 / 0.2)
    amplitude = np.exp(2j * np.pi * (ks @ r.T)) @ w
    return np.abs(amplitude) ** 2 / w.sum() ** 2


def analyse_surface(n, e1, lift):
    n, e1, lift = (np.array(v, float) for v in (n, e1, lift))
    e1 = e1 / np.linalg.norm(e1)
    e2 = np.cross(n / np.linalg.norm(n), e1)
    ks = probes - np.outer(probes @ n / (n @ n), n)
    reference = intensities(n, lift, CUT, ks)
    shifts, asymmetry = {}, []
    for m, t in space_group:
        mat = np.array(m).reshape(3, 3)
        if not np.allclose(mat @ n, n):
            continue
        image = mat @ e1
        angle = round(math.degrees(math.atan2(image @ e2, image @ e1))) % 360
        key = (round(np.linalg.det(mat)), angle)
        shift = int(round(n @ np.array(t))) % 2      # quarters, period 1/2
        assert shifts.setdefault(key, shift) == shift
        turned = ks @ mat.T
        moved = intensities(n, lift, CUT + shift / 4, turned)
        assert np.allclose(moved, reference, rtol=1e-8, atol=1e-12)
        same_cut = intensities(n, lift, CUT, turned)
        deviation = np.max(np.abs(same_cut - reference)) / reference.max()
        if shift:
            assert deviation > 1e-3
            asymmetry.append(deviation)
        else:
            assert deviation < 1e-8
    return set(shifts), {g for g in shifts if shifts[g] == 0}, min(asymmetry)


surfaces = {
    "111": analyse_surface((1, 1, 1), (1, 1, -2), (0.5, 0.5, -0.5)),
    "001": analyse_surface((0, 0, 1), (1, 0, 0), (0.5, 0.5, 0.5))}

# ---------- glide symmetry of a stepped (111) surface ----------
normal = np.array([1.0, 1.0, 1.0])
downhill = np.array([1.0, 1.0, -2.0]) / math.sqrt(6)
swap_xy = (0, 1, 0, 1, 0, 0, 0, 0, 1)
candidates = []
for m, t in space_group:
    if m == swap_xy:
        for v in itertools.product(range(-3, 4), repeat=3):
            shift = np.array(t) / 4 + np.array(v)
            if abs(shift @ normal + 0.25) < 1e-9 and shift @ downhill > 1.5:
                candidates.append((round(float(shift @ downhill), 9), tuple(shift)))
glide_shift = np.array(min(candidates)[1])
terrace_width = float(glide_shift @ downhill)
mirror = np.array(swap_xy).reshape(3, 3)
assert all(wrap(mirror @ r + glide_shift) in crystal_sites for r in atoms)
cells = np.array(list(itertools.product(range(-3, 4), repeat=3)), float)
block = (atoms[None, :, :] + cells[:, None, :]).reshape(-1, 3)
block_image = block @ mirror.T + glide_shift


def below_stairs(r, riser, width):
    return r @ normal < CUT - riser * np.floor((r @ downhill + 0.0123) / width)


half_mismatch = int(np.sum(below_stairs(block, 0.25, terrace_width)
                           != below_stairs(block_image, 0.25, terrace_width)))
full_mismatch = int(np.sum(below_stairs(block, 0.5, 2 * terrace_width)
                           != below_stairs(block_image, 0.5, 2 * terrace_width)))
assert half_mismatch == 0 and full_mismatch > 0

# ---------- layers as explicit point patterns ----------
def compose_layer(p, q):
    return p[0] * q[0], (p[1] + p[0] * q[1]) % 360, p[2] * q[2]


vertical_mirror = (-1, 0, 1)
layers = {
    "D3h": [(1, 120, 1), vertical_mirror, (1, 0, -1)],
    "D3d": [(1, 120, 1), vertical_mirror, (1, 180, -1)],
    "C2h": [vertical_mirror, (1, 180, -1)],
    "D2h": [(1, 180, 1), vertical_mirror, (1, 0, -1)],
    "D6h": [(1, 60, 1), vertical_mirror, (1, 0, -1)]}
layers = {name: closure(gens, compose_layer) for name, gens in layers.items()}


def act(op, points):
    z, height = points
    z = z if op[0] == 1 else np.conj(z)
    flip = op[2] if len(op) == 3 else 1
    return z * np.exp(1j * math.radians(op[1])), height * flip


def make_points(seeds, ops, turn=0.0):
    z = np.array([r * np.exp(1j * math.radians(phi + turn)) for r, phi, _ in seeds])
    h = np.array([s[2] for s in seeds], float)
    parts = [act(op, (z, h)) for op in sorted(ops)]
    return (np.concatenate([p[0] for p in parts]),
            np.concatenate([p[1] for p in parts]))


film_seeds = [(1.1, 17.3, 0.4), (1.5, 41.9, 0.2)]
terrace_seeds = [(1.3, 13.1, -1.2), (1.7, 38.3, -1.5)]
step_seeds = [(1.8, 23.7, -0.9), (1.4, 70.9, -1.1)]     # angles from d


def film(name, theta):
    return act((1, theta), make_points(film_seeds, layers[name]))


def pattern(points):
    z, h = points
    return frozenset((round(float(x), 6) + 0.0, round(float(y), 6) + 0.0,
                      round(float(w), 6) + 0.0) for x, y, w in zip(z.real, z.imag, h))


def pair_energy(p, q):
    distance2 = (np.abs(p[0][:, None] - q[0][None, :]) ** 2
                 + (p[1][:, None] - q[1][None, :]) ** 2)
    return -float(np.exp(-distance2).sum())


def step_group(G, d):
    return {g for g in G if (g[1] + g[0] * d - d) % 360 == 0}


def step_points(G, d):
    return make_points(step_seeds, step_group(G, d), turn=d)


# ---------- group formulas ----------
def common_group(G, name, theta):
    turned = {(s, (a + theta - s * theta) % 360) for s, a, f in layers[name] if f == 1}
    return G & turned


def closed_count(G, name, theta):
    n = sum(g[0] == 1 for g in G)
    m = sum(op[0] == 1 and op[2] == 1 for op in layers[name])
    has_mirrors = any(g[0] == -1 for g in G)
    aligned = (theta * math.lcm(n, m)) % 180 == 0
    return (2 if has_mirrors and not aligned else 1) * n // math.gcd(n, m)


def multiply(p, q):
    return p[0] * q[0], (p[1] + p[0] * q[1]) % 360


def inverse(g):
    return g if g[0] == -1 else (1, -g[1] % 360)


def predicted_split(G, name, theta, d):
    K = common_group(G, name, theta)
    N = len(G) // len(K)
    reflections = [g for g in step_group(G, d) if g[0] == -1]
    if not reflections:
        return [1] * N
    m = reflections[0]
    centralizer = [g for g in G if multiply(g, m) == multiply(m, g)]
    conjugates = {multiply(multiply(g, m), inverse(g)) for g in G}
    fixed = len(centralizer) * len(K & conjugates) // len(K)
    return [1] * fixed + [2] * ((N - fixed) // 2)


def terraces(P, T):
    kind_a = make_points(terrace_seeds, T)
    return kind_a, act(min(P - T), kind_a)


# ---------- counts and splittings against explicit patterns and energies ----------
cases = 0
for P, T, _ in surfaces.values():
    kind_a, kind_b = terraces(P, T)
    for G in (P, T):
        for name in layers:
            for theta in (0, 10, 15, 30, 45):
                base = film(name, theta)
                states = {}
                for g in sorted(G):
                    image = act(g, base)
                    states.setdefault(pattern(image), image)
                N = len(G) // len(common_group(G, name, theta))
                assert len(states) == N == closed_count(G, name, theta)
                flat = []
                for state in states.values():
                    e = pair_energy(state, kind_a)
                    if G is P:
                        e = 0.5 * (e + pair_energy(state, kind_b))
                    flat.append(e)
                assert max(flat) - min(flat) < 1e-11
                for d in (0, 10, 30, 45):
                    edge = step_points(G, d)
                    levels = sorted(e + pair_energy(state, edge)
                                    for e, state in zip(flat, states.values()))
                    sizes = [1]
                    for low, high in zip(levels, levels[1:]):
                        if high - low < 1e-9:
                            sizes[-1] += 1
                        else:
                            sizes.append(1)
                    assert sorted(sizes) == predicted_split(G, name, theta, d)
                    cases += 1

# ---------- central example: D3h layer on (111) ----------
P, T, _ = surfaces["111"]
kind_a, kind_b = terraces(P, T)
plus, minus = film("D3h", 30), film("D3h", -30)
assert pattern(minus) == pattern(film("D3h", 90))       # antiparallel pair
a_plus, a_minus = pair_energy(plus, kind_a), pair_energy(minus, kind_a)
b_plus, b_minus = pair_energy(plus, kind_b), pair_energy(minus, kind_b)
assert abs(a_plus - b_minus) < 1e-11 and abs(a_minus - b_plus) < 1e-11
assert abs(a_plus - a_minus) > 1e-6
fraction = 0.7
unequal = (fraction * a_plus + (1 - fraction) * b_plus
           - fraction * a_minus - (1 - fraction) * b_minus)
assert abs(unequal - (2 * fraction - 1) * (a_plus - a_minus)) < 1e-11
mean_0, mean_60 = (0.5 * (pair_energy(film("D3h", t), kind_a)
                          + pair_energy(film("D3h", t), kind_b)) for t in (0, 60))
assert abs(mean_0 - mean_60) > 1e-6
step_difference = {d: pair_energy(plus, step_points(P, d))
                   - pair_energy(minus, step_points(P, d)) for d in (0, 30)}
assert abs(step_difference[0]) < 1e-11 and abs(step_difference[30]) > 1e-6

# ---------- output ----------
print("YIG space-group operations per cubic cell:", len(space_group))
print("Sites per cubic cell (Y, Fe oct, Fe tet, O):", site_counts)
for face, (PP, TT, asym) in surfaces.items():
    length = math.sqrt(3) if face == "111" else 1.0
    print(f"YIG({face}): |P| = {len(PP)}, |T| = {len(TT)}, terrace kinds = {len(PP)//len(TT)}")
    print("  T as (s, angle in deg):", sorted(TT))
    print(f"  lattice period {0.5/length:.4f} a, half-period step {0.25/length:.4f} a")
    print(f"  smallest relative intensity change, P outside T: {asym:.4f}")
print(f"Stepped (111): terrace width {terrace_width:.4f} a, atoms tested {len(block)}")
print("  atoms violating glide, half-period risers:", half_mismatch)
print("  atoms violating glide, full-period risers:", full_mismatch)
print("Step splittings tested against pair energies:", cases)
print("Orientation counts; splits are class sizes for G = P")
for face, angles, directions in (("111", (0, 10, 30), (0, 30)),
                                 ("001", (0, 10), (0, 45))):
    PP, TT, _ = surfaces[face]
    for name in ("D3h", "C2h", "D2h", "D6h"):
        for theta in angles:
            counts = [len(G) // len(common_group(G, name, theta)) for G in (TT, PP)]
            text = ", ".join(
                f"d={d} deg: " + "+".join(map(str, predicted_split(PP, name, theta, d)))
                for d in directions)
            print(f"({face}) {name} theta={theta} deg: N_T={counts[0]} N_P={counts[1]}; {text}")
print("Model seeds (radius/width, angle/deg, height/width):")
print("  film", film_seeds, "terrace", terrace_seeds)
print("  step, angle from d", step_seeds)
print("D3h on (111), energies in units of the pair strength:")
print(f"  terrace A: E(+30 deg) = {a_plus:.6f}, E(-30 deg) = {a_minus:.6f}")
print(f"  terrace B: E(+30 deg) = {b_plus:.6f}, E(-30 deg) = {b_minus:.6f}")
print(f"  E(+30)-E(-30) at A fraction {fraction}: {unequal:.6f}")
print(f"  equal areas: E(0 deg) = {mean_0:.6f}, E(60 deg) = {mean_60:.6f}")
print(f"  step part of E(+30)-E(-30), d=0 deg: {abs(step_difference[0]):.6f}")
print(f"  step part of E(+30)-E(-30), d=30 deg: {step_difference[30]:.6f}")
print("finished without a failed check")
```

Output:

```
YIG space-group operations per cubic cell: 96
Sites per cubic cell (Y, Fe oct, Fe tet, O): [24, 16, 24, 96]
YIG(111): |P| = 6, |T| = 3, terrace kinds = 2
  T as (s, angle in deg): [(1, 0), (1, 120), (1, 240)]
  lattice period 0.2887 a, half-period step 0.1443 a
  smallest relative intensity change, P outside T: 0.0388
YIG(001): |P| = 8, |T| = 4, terrace kinds = 2
  T as (s, angle in deg): [(-1, 0), (-1, 180), (1, 0), (1, 180)]
  lattice period 0.5000 a, half-period step 0.2500 a
  smallest relative intensity change, P outside T: 18.3023
Stepped (111): terrace width 2.0412 a, atoms tested 54880
  atoms violating glide, half-period risers: 0
  atoms violating glide, full-period risers: 1402
Step splittings tested against pair energies: 400
Orientation counts; splits are class sizes for G = P
(111) D3h theta=0 deg: N_T=1 N_P=1; d=0 deg: 1, d=30 deg: 1
(111) D3h theta=10 deg: N_T=1 N_P=2; d=0 deg: 2, d=30 deg: 1+1
(111) D3h theta=30 deg: N_T=1 N_P=2; d=0 deg: 2, d=30 deg: 1+1
(111) C2h theta=0 deg: N_T=3 N_P=3; d=0 deg: 1+2, d=30 deg: 1+1+1
(111) C2h theta=10 deg: N_T=3 N_P=6; d=0 deg: 2+2+2, d=30 deg: 1+1+1+1+1+1
(111) C2h theta=30 deg: N_T=3 N_P=6; d=0 deg: 2+2+2, d=30 deg: 1+1+1+1+1+1
(111) D2h theta=0 deg: N_T=3 N_P=3; d=0 deg: 1+2, d=30 deg: 1+1+1
(111) D2h theta=10 deg: N_T=3 N_P=6; d=0 deg: 2+2+2, d=30 deg: 1+1+1+1+1+1
(111) D2h theta=30 deg: N_T=3 N_P=3; d=0 deg: 1+2, d=30 deg: 1+1+1
(111) D6h theta=0 deg: N_T=1 N_P=1; d=0 deg: 1, d=30 deg: 1
(111) D6h theta=10 deg: N_T=1 N_P=2; d=0 deg: 2, d=30 deg: 1+1
(111) D6h theta=30 deg: N_T=1 N_P=1; d=0 deg: 1, d=30 deg: 1
(001) D3h theta=0 deg: N_T=2 N_P=4; d=0 deg: 1+1+2, d=45 deg: 2+2
(001) D3h theta=10 deg: N_T=4 N_P=8; d=0 deg: 2+2+2+2, d=45 deg: 2+2+2+2
(001) C2h theta=0 deg: N_T=2 N_P=4; d=0 deg: 1+1+2, d=45 deg: 2+2
(001) C2h theta=10 deg: N_T=4 N_P=8; d=0 deg: 2+2+2+2, d=45 deg: 2+2+2+2
(001) D2h theta=0 deg: N_T=1 N_P=2; d=0 deg: 1+1, d=45 deg: 2
(001) D2h theta=10 deg: N_T=2 N_P=4; d=0 deg: 2+2, d=45 deg: 2+2
(001) D6h theta=0 deg: N_T=1 N_P=2; d=0 deg: 1+1, d=45 deg: 2
(001) D6h theta=10 deg: N_T=2 N_P=4; d=0 deg: 2+2, d=45 deg: 2+2
Model seeds (radius/width, angle/deg, height/width):
  film [(1.1, 17.3, 0.4), (1.5, 41.9, 0.2)] terrace [(1.3, 13.1, -1.2), (1.7, 38.3, -1.5)]
  step, angle from d [(1.8, 23.7, -0.9), (1.4, 70.9, -1.1)]
D3h on (111), energies in units of the pair strength:
  terrace A: E(+30 deg) = -6.018693, E(-30 deg) = -6.142470
  terrace B: E(+30 deg) = -6.142470, E(-30 deg) = -6.018693
  E(+30)-E(-30) at A fraction 0.7: 0.049511
  equal areas: E(0 deg) = -6.095378, E(60 deg) = -6.100567
  step part of E(+30)-E(-30), d=0 deg: 0.000000
  step part of E(+30)-E(-30), d=30 deg: 0.040012
finished without a failed check
```
